# Linear spin splitting of the wurtzite Γ7 conduction band

## What goes wrong without the result

The usual effective-mass formula for a conduction electron, \(E=\hbar^2k^2/2m\), gives both spin states the same energy at every wavevector. In a wurtzite crystal this is not justified. Time reversal pairs a state at \(\mathbf k\) with one at \(-\mathbf k\). To obtain two equal energies at the same \(\mathbf k\) one needs a further symmetry, such as inversion, and wurtzite has no inversion centre.

Adding a spin-dependent term by guesswork is no better. The term \(k_z\sigma_z\), for example, respects time reversal and the sixfold axis, yet it would split the band along the c axis, where the crystal forbids a splitting. We need to know which terms survive all the symmetries.

## Setting and conventions

Let \(z\) lie along the c axis. The crystal is non-magnetic, with no applied field, and its point group is \(C_{6v}\). The conduction band at \(\mathbf k=0\) is a \(\Gamma_7\) doublet, separated in energy from all other bands.

The lattice-periodic part of a Bloch function is an eigenfunction of

\[
\mathcal H(\mathbf k)=\mathcal H(0)+\frac{\hbar^2k^2}{2m_e}+\frac{\hbar}{m_e}\,\mathbf k\cdot\boldsymbol\pi ,
\]

where \(\boldsymbol\pi\) is the momentum operator including its spin-orbit part. To first order in \(\mathbf k\), degenerate perturbation theory requires only the matrix of the last term within the doublet. Each of its three components is a Hermitian \(2\times2\) matrix, hence a real combination of \(1,\sigma_x,\sigma_y,\sigma_z\). The linear Hamiltonian \(H_1(\mathbf k)\) therefore starts with \(3\times4=12\) real coefficients.

A \(\Gamma_7\) doublet transforms like an s-like orbital times spin one-half. If spin-orbit coupling mixes in other orbitals, a basis with the same transformation matrices can still be chosen, because the representation is the same; \(\boldsymbol\sigma\) is then a pseudospin. Two operations generate the group:

- The sixfold operation turns vectors by \(\varphi=\pi/3\) about \(z\) and acts on the doublet as \(U_6=e^{-i\varphi\sigma_z/2}\).
- The mirror \(x\to-x\) is inversion times a half-turn about \(x\). Inversion leaves spin alone, so \(U_m=e^{-i\pi\sigma_x/2}=-i\sigma_x\).

Time reversal is \(\Theta=i\sigma_yK\), with \(K\) complex conjugation. This form follows from the group. Writing \(\Theta=WK\), commutation with each operation requires \(WU^*=UW\). The matrix \(i\sigma_y\) satisfies this, since \(\sigma_y\boldsymbol\sigma^*\sigma_y=-\boldsymbol\sigma\). If \(W\) is another solution, \(W(i\sigma_y)^{-1}\) commutes with \(U_6\) and \(U_m\). Commuting with \(U_6\) makes it diagonal, and commuting with \(\sigma_x\) makes its diagonal entries equal. So \(W\) is \(i\sigma_y\) up to a phase, which has no effect below.

## The symmetry condition

Let \(D\) be the operator of a crystal symmetry that turns vectors by \(R\) and may also translate by \(\mathbf t\). The sixfold operation of wurtzite is a screw, with \(\mathbf t\) equal to half the c period. Since \(D\) maps the crystal onto itself,

\[
D\,\mathcal H(\mathbf k)\,D^{-1}=\mathcal H(R\mathbf k).
\]

To see that the translation does no harm, write \(\mathcal H(\mathbf k)=e^{-i\mathbf k\cdot\mathbf r}\mathcal H e^{i\mathbf k\cdot\mathbf r}\), with \(\mathcal H\) the crystal Hamiltonian. Under \(D\), the factor \(e^{i\mathbf k\cdot\mathbf r}\) becomes \(e^{i(R\mathbf k)\cdot\mathbf r}e^{-i(R\mathbf k)\cdot\mathbf t}\). The constant phase cancels against its conjugate from the other exponential. Within the doublet the condition reads

\[
U\,H_1(\mathbf k)\,U^\dagger=H_1(R\mathbf k).
\]

## Step 1: the sixfold axis

Define \(k_\pm=k_x\pm ik_y\) and \(\sigma_\pm=\sigma_x\pm i\sigma_y\). The rotation gives \(k_\pm\to e^{\pm i\varphi}k_\pm\). For the spin matrices,

\[
U_6\sigma_xU_6^\dagger=\sigma_x\cos\varphi+\sigma_y\sin\varphi,\qquad
U_6\sigma_yU_6^\dagger=-\sigma_x\sin\varphi+\sigma_y\cos\varphi ,
\]

and therefore \(U_6\sigma_\pm U_6^\dagger=e^{\mp i\varphi}\sigma_\pm\). The signs in the exponents of \(k_\pm\) and \(\sigma_\pm\) are opposite because the spin matrices are transformed on the left of the condition and the wavevector on the right.

A product survives if its spin factor on the left acquires the same phase as its wavevector factor on the right:

- \(k_z\) and \(k_z\sigma_z\) acquire phase 1 on both sides and survive.
- \(k_+\sigma_-\) acquires \(e^{i\varphi}\) on both sides and survives, as does its conjugate \(k_-\sigma_+\).
- \(k_+\sigma_+\) would need \(e^{-i\varphi}=e^{i\varphi}\), which is false at \(\varphi=\pi/3\). The same holds for \(k_-\sigma_-\).
- \(k_z\sigma_\pm\), \(k_\pm\) and \(k_\pm\sigma_z\) would need \(e^{\pm i\varphi}=1\), also false.

Expanding the surviving product,

\[
k_+\sigma_-=(k_x\sigma_x+k_y\sigma_y)-i(k_x\sigma_y-k_y\sigma_x).
\]

A complex coefficient times this, plus the Hermitian conjugate, gives two independent real terms. Thus

\[
H_1=a\,k_z+d\,k_z\sigma_z+\beta(k_x\sigma_x+k_y\sigma_y)+\alpha(k_x\sigma_y-k_y\sigma_x).
\]

## Step 2: the mirror

The wavevector is a polar vector, so \(x\to-x\) reverses \(k_x\) alone. Spin is axial: conjugation with \(-i\sigma_x\) keeps \(\sigma_x\) and reverses \(\sigma_y\) and \(\sigma_z\). Compare \(U_mH_1(\mathbf k)U_m^\dagger\) with \(H_1(R\mathbf k)\) term by term:

- For \(d\), the left side is \(-d\,k_z\sigma_z\) and the right side \(+d\,k_z\sigma_z\). Hence \(d=0\).
- For \(\beta\), the left side is \(\beta(k_x\sigma_x-k_y\sigma_y)\) and the right side \(\beta(-k_x\sigma_x+k_y\sigma_y)\). Hence \(\beta=0\).
- For \(\alpha\), both sides equal \(-\alpha(k_x\sigma_y+k_y\sigma_x)\). The term is allowed.
- For \(a\), both sides equal \(a\,k_z\). This term is also allowed.

## Step 3: time reversal

Time reversal requires \(\Theta H_1(\mathbf k)\Theta^{-1}=H_1(-\mathbf k)\). It keeps the unit matrix and reverses all three \(\sigma_i\). For the first term this gives \(ak_z=-ak_z\), so \(a=0\). For the \(\alpha\) term both sides change sign, and \(\alpha\) is unrestricted. The result is

\[
\boxed{H_1(\mathbf k)=\alpha\,(k_x\sigma_y-k_y\sigma_x)}
\]

with one real constant. Time reversal has removed a spin-independent tilt of the band along c. That tilt would have shifted both spin states equally, so it is the mirror that prevents a linear splitting on the axis.

## The splitting and the spin direction

Square the Hamiltonian, keeping the order of the matrices:

\[
H_1^2=\alpha^2\left[k_x^2\sigma_y^2+k_y^2\sigma_x^2-k_xk_y(\sigma_y\sigma_x+\sigma_x\sigma_y)\right]
=\alpha^2(k_x^2+k_y^2).
\]

The cross term vanishes because different Pauli matrices anticommute. Since \(H_1\) has zero trace, its eigenvalues are \(\pm|\alpha|k_\perp\), where \(k_\perp=k\sin\theta\) and \(\theta\) is the angle between \(\mathbf k\) and the c axis. Therefore

\[
\boxed{\Delta E=2|\alpha|\,k\sin\theta}
\]

to first order in \(k\). It is largest for \(\mathbf k\) perpendicular to c and zero for \(\mathbf k\) along c.

With \(k_x=k_\perp\cos\phi\) and \(k_y=k_\perp\sin\phi\), the Hamiltonian is \(\alpha k_\perp\,\mathbf n\cdot\boldsymbol\sigma\), where \(\mathbf n=(-\sin\phi,\cos\phi,0)\). The pseudospin is perpendicular to both \(\mathbf k\) and c. Reversing \(\mathbf k\) reverses \(\mathbf n\), so states of equal energy at \(\mathbf k\) and \(-\mathbf k\) have opposite spins, as time reversal requires.

Symmetry permits \(\alpha\) but does not give its size. Without spin-orbit coupling the spin could be turned independently of the crystal, no direction of \(\boldsymbol\sigma\) could be preferred, and \(\alpha\) would be zero. An inversion centre would also give \(\alpha=0\), since inversion reverses \(\mathbf k\) and not the spin.

## Along the c axis the degeneracy holds to all orders

The linear result leaves open whether a term such as \(k_z^3\) could split the band on the axis. It cannot, and the proof needs no expansion.

For \(\mathbf k=(0,0,k_z)\), both generators leave \(\mathbf k\) fixed, so \(\mathcal H(\mathbf k)\) commutes with \(D_6\) and \(D_m\). Choose an energy eigenstate \(\psi\) that is also an eigenstate of the screw, \(D_6\psi=\lambda\psi\). Six screws make a full turn and a translation by three c periods. The translation does nothing to a lattice-periodic function, while the full turn multiplies a spin-one-half state by \(-1\). Hence \(\lambda^6=-1\), so \(\lambda\) is neither \(1\) nor \(-1\). As \(|\lambda|=1\), it is not real.

The mirror reverses the sense of rotation: \(D_mD_6D_m^{-1}=D_6^{-1}\) on lattice-periodic functions, where the two sides could differ only by a whole c period. Then

\[
D_6^{-1}(D_m\psi)=D_mD_6\psi=\lambda\,D_m\psi
\quad\Rightarrow\quad
D_6(D_m\psi)=\lambda^{-1}D_m\psi=\lambda^*D_m\psi .
\]

Since \(\lambda^*\neq\lambda\), the states \(\psi\) and \(D_m\psi\) are orthogonal. They have the same energy. Every band on the axis is therefore at least twofold degenerate, at every \(k_z\), and time reversal was not used.

## Lower symmetry, another doublet, and cubic terms

**A mirror, a glide plane and a twofold screw (\(C_{2v}\)).** Replace \(D_6\) by the twofold screw \(D_2=D_6^3\). Now \(D_2^2=-1\), so \(\lambda=\pm i\), and the same argument applies. A distortion that leaves \(C_{2v}\) does not split the bands along c.

**One mirror.** If only \(x\to-x\) remains, there is no screw eigenvalue to use. The term \(k_z\sigma_x\) is allowed: the mirror leaves both factors unchanged, and time reversal reverses both. A splitting linear in \(k_z\) can then appear.

**A \(\Gamma_9\) doublet.** Its states turn like angular momentum \(\pm3/2\) about c, so \(U_6=e^{-3i\varphi\sigma_z/2}=-i\sigma_z\), while the mirror can again be written \(-i\sigma_x\). Now \(\sigma_x\) and \(\sigma_y\) acquire the factor \(-1\), which matches neither \(e^{\pm i\pi/3}\) from \(k_\pm\) nor 1 from \(k_z\). The sixfold axis excludes \(k_\pm\) and \(k_\pm\sigma_z\) as before, since \(1\) and \(\sigma_z\) are unchanged by \(U_6\). Of the two terms left, the mirror removes \(k_z\sigma_z\) and time reversal removes \(k_z\). A \(\Gamma_9\) doublet has no linear term, so the result belongs to the type of doublet and not to wurtzite bands in general.

**Cubic terms in \(\Gamma_7\).** Time reversal requires a spin matrix with an odd power of \(\mathbf k\). With \(\sigma_z\), the sixfold axis allows \(k_z^3\) and \(k_zk_\perp^2\), but both are unchanged by the mirror while \(\sigma_z\) is reversed. With \(\sigma_-\), the polynomial must acquire \(e^{i\varphi}\), which leaves \(k_+k_\perp^2\) and \(k_+k_z^2\). The mirror selects the same spin combination as before, so through third order

\[
H_{\rm spin}=\left[\alpha+\gamma(b\,k_z^2-k_\perp^2)\right](k_x\sigma_y-k_y\sigma_x).
\]

The linear law requires \(|\gamma|k_\perp^2\) and \(|\gamma b|k_z^2\) to be small compared with \(|\alpha|\).

## A microscopic test

The symmetry argument can be tested on a crystal whose Hamiltonian is built from atoms and bonds, without assuming the form of \(H_1\). The model has four atoms per cell, s and p orbitals, nearest-neighbour hopping and atomic spin-orbit coupling. The hopping along the bond parallel to c is set to 0.85 of that along the other three, and the \(p_z\) levels are lowered by 0.1 eV. The unequal bonds are essential: with four equal bonds in ideal tetrahedral geometry the bond directions sum to zero, the conduction state at \(\mathbf k=0\) has no \(p_z\) part, and this model gives \(\alpha=0\), although symmetry allows the term. Its round parameters represent no particular material. Its lattice constants are 0.320 and 0.523 nm, and its gap at \(\mathbf k=0\) is 6.27 eV.

Under the sixfold operation the lowest conduction pair has trace 1.732, which is \(2\cos30^\circ\), the \(\Gamma_7\) value. Its linear coefficient is \(\alpha=0.0929\) meV nm, and the coefficients that symmetry forbids are below \(10^{-12}\) meV nm. When a weak spin-orbit coupling is doubled, \(\alpha\) doubles.

At \(k=0.005\) nm\(^{-1}\), the directly computed splittings follow \(2|\alpha|k\sin\theta\) with a largest relative error of \(2.5\times10^{-6}\) over the directions tested. This is the size expected from the cubic terms: the model's \(k_z^2\) coefficient is 0.0106 meV nm\(^3\), and \(0.0106\times0.005^2/0.0929\approx2.9\times10^{-6}\).

At \(k=0.50\) nm\(^{-1}\) perpendicular to c, the linear law gives \(2\times0.0929\times0.50=0.0929\) meV. The \(k_\perp^2\) coefficient, \(-0.0071\) meV nm\(^3\) relative to the sign of \(\alpha\), changes this by \(-2\times0.0071\times0.50^3=-0.0018\) meV. The sum, 0.0911 meV, agrees with the computed 0.0912 meV within rounding.

On the c axis, sampled from the zone centre to its boundary, all bands remain paired to within \(4\times10^{-14}\) eV, the level of rounding error. The pairing persists when selected bonds are weakened so that \(C_{2v}\) remains. When the weakening leaves a single mirror, the conduction pair splits by 0.0277 meV at \(k_z=0.50\) nm\(^{-1}\).

## Worked example: n-type GaN

Take neutral GaN with \(10^{18}\) electrons per cm\(^3\). The other inputs are rough typical values: \(m=0.20\,m_e\), mobility 300 cm\(^2\)/Vs, \(\alpha=0.50\) meV nm (5.0 meV Å), \(\gamma=0.30\) meV nm\(^3\) and \(b=4.0\). The signs of \(\alpha\) and \(\gamma\) are taken as positive.

For one spherical valley with two spin states, the density is \(10^{-3}\) nm\(^{-3}\) and

\[
k_F=(3\pi^2\times10^{-3})^{1/3}\ \text{nm}^{-1}=0.309\ \text{nm}^{-1}.
\]

With \(\hbar^2/2m=190.5\) meV nm\(^2\), the Fermi energy at 0 K is \(190.5\times0.3094^2\approx18.2\) meV. This treats the electrons as free. For GaN at low temperature that is an idealisation, because the chosen density is close to the one below which electrons bind to their donors. The linear splitting at \(k_F\) is

\[
\Delta E=2\times0.50\times0.309\,\sin\theta\ \text{meV},
\]

which is 0, 0.155, 0.268 and 0.309 meV at \(0^\circ\), \(30^\circ\), \(60^\circ\) and \(90^\circ\) from c.

The linear term also moves the band minimum. For \(k_z=0\) the lower branch is \(E=(\hbar^2/2m)k_\perp^2-|\alpha|k_\perp\). Setting its derivative to zero gives

\[
k_{\min}=\frac{|\alpha|}{2(\hbar^2/2m)}=\frac{0.50}{381.0}=0.00131\ \text{nm}^{-1}.
\]

Substitution gives a depth \(\alpha^2/[4(\hbar^2/2m)]=0.33\) µeV. The minimum is a ring around the c axis, far too shallow to matter at 300 K, where \(k_BT=25.9\) meV.

## What the linear model leaves out

**Cubic terms.** Perpendicular to c, their size relative to the linear term is \(\gamma k_F^2/\alpha=5.7\%\), and they lower the splitting for the signs chosen. Close to the axis the ratio approaches \(\gamma bk_F^2/\alpha=23\%\) and they raise it. Both contributions still vanish on the axis: at fixed \(k\), the \(k_z^2\) part of the splitting varies as \(\sin\theta\cos^2\theta\) and the \(k_\perp^2\) part as \(\sin^3\theta\).

**Temperature.** At 300 K the thermal energy exceeds the Fermi energy, so \(k_F\) no longer marks a sharp boundary. At an energy of \(1.5k_BT\) the wavevector is 0.451 nm\(^{-1}\) and the in-plane linear splitting is 0.451 meV. The equal figures arise because \(2\alpha=1\) meV nm. Near the axis the cubic correction there reaches 49% of the linear term, and the linear law is then a poor approximation. With both cubic terms included, the largest splitting at this wavevector is 0.40 meV and lies about \(64^\circ\) from c, not at \(90^\circ\).

**Collisions.** The mobility gives a transport scattering time \(\tau=\mu m/e=34\) fs and a rough broadening \(\hbar/\tau=19.3\) meV. Small-angle collisions hardly affect the mobility but do broaden the levels, so the true width can be larger. Even this estimate is about as large as the Fermi energy, so \(k_F\) serves here as a typical wavevector and not as a sharp surface. The largest linear splitting at \(k_F\) is 0.016 of \(\hbar/\tau\), so it would not appear as two resolved levels under these conditions. The same ratio, \(\Delta E\,\tau/\hbar\), is the angle in radians through which a spin perpendicular to \(\mathbf n\) precesses in the time \(\tau\).

**Mass anisotropy.** At fixed density \(k_{F\perp}^2k_{F\parallel}=k_F^3\), and \(k_{F\perp}/k_{F\parallel}=(m_\perp/m_\parallel)^{1/2}\), so \(k_{F\perp}=k_F(m_\perp/m_\parallel)^{1/6}\). An assumed ratio \(m_\perp/m_\parallel=1.10\) raises the in-plane splitting by 1.6%.

## Reading the result for a device

The example describes a neutral, unstrained bulk layer. A transistor channel at a heterojunction whose plane is perpendicular to c breaks that assumption by confining electrons along c. In the cubic term \(k_z^2\) is then replaced by its average \(\langle k_z^2\rangle\), and the coefficient of the linear term becomes \(\alpha+\gamma b\langle k_z^2\rangle\). If \(\langle k_z^2\rangle\) equalled the \(k_F^2\) of this example, the coefficient would rise by 23%; for tighter confinement the increase \(\gamma b\langle k_z^2\rangle\) grows in proportion to \(\langle k_z^2\rangle\). The lowest subband of a hard-walled well 5 nm wide, for example, has \(\langle k_z^2\rangle=(\pi/5)^2=0.39\) nm\(^{-2}\), and the increase is then 95% of \(\alpha\). The term \(-\gamma k_\perp^2\) also remains. At a sheet density of \(10^{13}\) cm\(^{-2}\), with all electrons in the lowest subband, the Fermi wavevector in the plane satisfies \(k_\perp^2=2\pi\times0.1=0.63\) nm\(^{-2}\), and this term is 38% of \(\alpha\), with the opposite sign, so the net coefficient at the Fermi level is about \(1.57\,\alpha\). A single occupied subband is a fair assumption for the hard-walled well, whose second level lies 226 meV above the first while the Fermi energy is 120 meV; at a single heterojunction with this density roughly a tenth of the electrons lie in higher subbands. With these rough values of \(\gamma\) and \(b\), the bulk linear law alone is not adequate for such a channel. An electric potential that varies along c, including that of a flat interface, generally breaks the sixfold screw but can keep the threefold axis and the mirrors (\(C_{3v}\)). The phase conditions of Step 1 exclude the same linear terms at \(\varphi=2\pi/3\), so the form of \(H_1\) is unchanged for this s-like doublet, but \(\alpha\) can change by an amount not calculated here. The cubic form does change: \(C_{3v}\) allows four cubic spin terms instead of two, and one of the new ones, \((k_x^3-3k_xk_y^2)\sigma_z\), survives at \(k_z=0\) and tilts the spin out of the plane. Its size is not estimated here either. An electric field or strain that leaves only one reflection, counting mirrors and glide planes alike, or none, removes the symmetry protection of the c axis. The numerical output follows these notes.

## Values computed for the example and the checks

```
Number of allowed k-linear terms:
  C6 only: 4
  C6 + time reversal: 3
  C6v only: 2
  C6v + time reversal: 1
  Gamma9, C6v + time rev.: 0
Cubic terms allowed by C6v + time reversal: 2
Model crystal (round parameters)
  lattice constants a, c: 0.320, 0.5226 nm
  gap at k = 0: 6.267 eV
  C6 character of conduction pair: 1.732051
  alpha: 0.09294 meV nm
  largest deviation from allowed form: 1.5e-13 meV nm
  alpha ratio when weak spin-orbit is doubled: 2.0000
  k used for angular law: 0.005 1/nm
  worst relative error of angular law: 2.5e-06
  upper-state spin, radial: 9.4e-10
  upper-state spin, tangential: 1.0000
  cubic kperp^2 coefficient times sign(alpha): -0.0071 meV nm^3
  cubic kz^2 coefficient times sign(alpha): 0.0106 meV nm^3
  largest pair gap on c axis, C6v: 3.7e-14 eV
  largest pair gap on c axis, C2v: 2.5e-14 eV
  k for the next two splittings: 0.50 1/nm
  splitting, k perpendicular to c: 0.09116 meV
  splitting, k along c, one mirror left: 0.02771 meV
Example: n-type GaN, rough inputs
  electron density: 1.0e+18 cm^-3
  mass: 0.20 m_e; mobility: 300 cm2/Vs
  alpha: 0.50 meV nm = 5.0 meV angstrom
  gamma: 0.30 meV nm^3; b: 4.0
  hbar^2/(2m): 190.50 meV nm^2
  Fermi wavevector: 0.3094 1/nm
  Fermi energy at 0 K: 18.23 meV
  splitting at 0 degrees from c: 0.0000 meV
  splitting at 30 degrees from c: 0.1547 meV
  splitting at 60 degrees from c: 0.2679 meV
  splitting at 90 degrees from c: 0.3094 meV
  in-plane minimum at k: 0.001312 1/nm
  depth of that minimum: 0.3281 micro-eV
Neglected effects
  cubic/linear, k perpendicular to c: 5.74 %
  cubic/linear, k near c: 22.97 %
  thermal energy at 300 K: 25.85 meV
  k at energy 1.5 kT: 0.4512 1/nm
  in-plane linear splitting there: 0.4512 meV
  cubic/linear there, near c: 48.9 %
  scattering time: 34.11 fs
  collision broadening hbar/tau: 19.29 meV
  largest splitting / broadening: 0.0160
  in-plane k change for mass ratio 1.10: 1.60 %
```
